# Falicov–Kimball spectral gap on the infinite-coordination Bethe lattice

## The result

Spinless electrons hop on a Bethe lattice (a tree in which every site has \(Z\) neighbours) with amplitude \(-t/\sqrt Z\). Each site also holds an immobile localized state, occupied (\(f_i=1\)) or empty (\(f_i=0\)), and an electron on an occupied site costs the energy \(U\). Let both occupations have probability \(1/2\), place the chemical potential at \(U/2\), and measure the energy \(\omega\) from it. With \(a=U/2\), the averaged local Green function for \(Z\to\infty\) obeys

\[
G=\frac12\left[\frac1{z+a-t^2G}+\frac1{z-a-t^2G}\right],\qquad A(\omega)=-\frac1\pi\,\mathrm{Im}\,G ,\tag{1}
\]

where \(z=\omega+i0^+\). At \(U=0\) the band has full width \(W=4t\). The spectrum is gapless for \(U\le W/2\) and has a gap for \(U>W/2\), of size

\[
E_g=2\omega_-,\qquad \omega_\pm^2=\frac{8a^4+20a^2t^2-t^4\pm t\,(t^2+8a^2)^{3/2}}{8a^2}.\tag{2}
\]

This holds for the homogeneous phase, in which all sites are statistically alike. The localized states are either frozen at random, or in thermal equilibrium above the temperature at which they order in a checkerboard.

## First derivation: cutting the tree

**Recursion.** For a given set of \(f_i\) the Hamiltonian is quadratic, with site energies \(\varepsilon_i=Uf_i-U/2=\pm a\). Write \(\tau=t/\sqrt Z\). The equation \((z-H)\mathcal G=1\), taken at site 0, reads

\[
(z-\varepsilon_0)\mathcal G_{00}+\tau\sum_j \mathcal G_{j0}=1 .
\]

Removing site 0 splits the tree into separate branches. Let \(G_j\) be the Green function of neighbour \(j\) on its own branch. The equations on that branch have the single source \(-\tau\mathcal G_{00}\) at \(j\), so \(\mathcal G_{j0}=-\tau G_j\mathcal G_{00}\). Therefore

\[
\mathcal G_{00}=\frac1{z-\varepsilon_0-\frac{t^2}{Z}\sum_j G_j}.\tag{3}
\]

Each \(G_j\) obeys the same equation with \(Z-1\) neighbours, a difference that vanishes as \(Z\to\infty\).

**Averaging.** For independent frozen \(f_i\), the sum in (3) is a mean of \(Z\) independent terms. Its variance is \(O(1/Z)\), so it tends to \(t^2G\). Averaging over \(\varepsilon_0=\pm a\) gives (1).

In equilibrium the electrons couple the \(f_i\). Coupling two adjacent sites takes a hop out and a hop back, hence a factor \(\tau^2\propto1/Z\). In a star of one site and \(Z\) neighbours, with \(U=1.8\) eV, \(t=0.5\) eV and thermal energy 0.1 eV, \(Z\) times the correlation of \(2f-1\) between centre and neighbour is \(-0.634\), \(-0.636\) and \(-0.636\) for \(Z=20\), 80 and 320, as this estimate requires. Two neighbours of one site are two steps apart, so their correlation is \(O(1/Z^2)\) away from an ordering transition. Their \(Z^2\) pairs add \(O(1/Z^2)\) to the variance of the mean, and (1) survives.

**A cubic equation.** Put \(y=z-t^2G\). Equation (1) becomes \(G=y/(y^2-a^2)\), and so

\[
z=y+\frac{t^2y}{y^2-a^2}
\;\Longleftrightarrow\;
y^3-zy^2+(t^2-a^2)y+a^2z=0 .\tag{4}
\]

At \(a=0\) the nonzero roots obey \(y^2-zy+t^2=0\). Inside the band \(\mathrm{Im}\,y=\tfrac12\sqrt{4t^2-\omega^2}\). The bare density is thus the semicircle \(\rho_0(\omega)=\sqrt{4t^2-\omega^2}/(2\pi t^2)\), of half-width \(D=2t\). This fixes \(W=4t\).

**Which root.** For \(\mathrm{Im}\,z>0\) a Green function has \(\mathrm{Im}\,G<0\), so \(\mathrm{Im}\,y>0\). Only one root qualifies. To see this, write (4) as \(y=z-t^2\langle1/(y-\varepsilon)\rangle\), with the average over \(\varepsilon=\pm a\). The imaginary part is

\[
\mathrm{Im}\,y\left(1-t^2\left\langle\frac1{|y-\varepsilon|^2}\right\rangle\right)=\mathrm{Im}\,z>0 ,
\]

so \(t^2\langle|y-\varepsilon|^{-2}\rangle<1\). Subtracting the equations of two such roots gives

\[
y_1-y_2=(y_1-y_2)\,t^2\left\langle\frac1{(y_1-\varepsilon)(y_2-\varepsilon)}\right\rangle .
\]

By the Cauchy–Schwarz inequality the factor multiplying \(y_1-y_2\) on the right is smaller than 1 in modulus, so \(y_1=y_2\). A root does exist: for large \(|z|\) one root lies near \(z\), and it cannot cross the real axis while \(\mathrm{Im}\,z>0\), because real \(y\) in (4) gives real \(z\).

Now let \(\mathrm{Im}\,z\to0\). If the cubic has a complex pair, its upper member is the physical root and \(A=\mathrm{Im}\,y/(\pi t^2)\). If all roots are real, \(A=0\).

**Where states exist.** At \(\omega=0\) the roots are \(y=0\) and \(y^2=a^2-t^2\), so

\[
A(0)=\frac{\sqrt{t^2-a^2}}{\pi t^2}\quad(a<t),\qquad A(0)=0\quad(a\ge t).\tag{5}
\]

A zero at one energy is not yet a gap. The discriminant of a cubic, the product of its squared root differences, is negative exactly when there is a complex pair. For \(y^3+by^2+cy+d\) it equals \(18bcd-4b^3d+b^2c^2-4c^3-27d^2\). With \(b=-\omega\), \(c=t^2-a^2\), \(d=a^2\omega\),

\[
\Delta=4a^2\omega^4+(c^2-18a^2c-27a^4)\omega^2-4c^3 .
\]

The middle bracket is \(t^4-20a^2t^2-8a^4\equiv-S\). Thus \(\Delta\) is a quadratic in \(\omega^2\) with roots

\[
\omega_\pm^2=\frac{S\pm\sqrt{S^2+64a^2(t^2-a^2)^3}}{8a^2}.
\]

Expanding the radicand gives \(t^8+24a^2t^6+192a^4t^4+512a^6t^2=t^2(t^2+8a^2)^3\), which is (2). States exist where \(\omega_-^2<\omega^2<\omega_+^2\). The product of the roots decides the matter:

\[
\omega_+^2\,\omega_-^2=\frac{(a^2-t^2)^3}{a^2}.\tag{6}
\]

For \(a<t\) it is negative, so \(\omega_-^2<0\) and one band covers all \(|\omega|<\omega_+\). For \(a>t\) it is positive, and so is \(S\); both roots are then positive and no states lie in \(|\omega|<\omega_-\). The change occurs at \(a=t\), that is, \(U_c=2t=W/2\).

## Second derivation: a uniform effective medium

**Scattering from the medium.** Replace the random energies by one complex energy \(\Sigma(z)\) on every site. With \(K\) the hopping matrix, the medium has the propagator \(g=(z-\Sigma-K)^{-1}\) and the diagonal element \(F=g_{ii}\). The real system differs from it by \(V_i=\varepsilon_i-\Sigma\), so \(\mathcal G=g+gV\mathcal G\). Repeated scattering on one site sums to

\[
T_i=V_i+V_iFV_i+\dots=\frac{V_i}{1-V_iF},
\]

and the full series is

\[
\mathcal G=g+g\Big[\sum_iT_i+\sum_{i\ne j}T_i\,g_{ij}T_j+\dots\Big]g ,
\]

where successive sites differ. Choose \(\Sigma\) so that \(\langle T_i\rangle=0\). For independent sites, every term in which some site appears once then averages to zero. The first survivor is the sequence \(i,j,i,j\), which contains \(g_{ij}^3\).

At distance \(r\), \(g_{ij}\) carries \(r\) hops and is \(O(Z^{-r/2})\). In the local Green function at \(i\), this term is closed by one more \(g_{ji}\). Its total is \(O(Z^{-2r})\) for each of about \(Z^r\) sites \(j\), which is at most \(O(1/Z)\). Seen from a third site \(k\), the factors are \(g_{ki}\,g_{ij}^3\,g_{jk}\). If \(L\) bonds join the three sites, the distances \(ki\), \(ij\) and \(jk\) add to \(2L\), so the product is \(O(Z^{-L-r})\). There are about \(Z^L\) such placements of \(i\) and \(j\), and the sum is again at most \(O(1/Z)\). Higher terms contain further returns between distinct sites and are suppressed in the same way, term by term. Hence \(G=F\) as \(Z\to\infty\).

**The self-energy.** Setting \(\langle T_i\rangle=0\) with \(V=\pm a-\Sigma\) and clearing denominators gives

\[
(a-\Sigma)[1+(a+\Sigma)F]-(a+\Sigma)[1-(a-\Sigma)F]=0 .
\]

The terms without \(F\) add to \(-2\Sigma\), those with \(F\) to \(2(a^2-\Sigma^2)F\). So \(\Sigma=(a^2-\Sigma^2)F\), or

\[
\Sigma\left(\frac1F+\Sigma\right)=a^2 .\tag{7}
\]

**The lattice.** The medium is the bare lattice at the shifted energy \(\zeta=z-\Sigma\). With \(\epsilon=2t\cos\theta\),

\[
F=\int\frac{\rho_0(\epsilon)\,d\epsilon}{\zeta-\epsilon}
=\frac2\pi\int_0^\pi\frac{\sin^2\theta\,d\theta}{\zeta-2t\cos\theta}.
\]

Write \(\zeta=t(q+1/q)\) with \(|q|<1\). The denominator is then \((t/q)(1-2q\cos\theta+q^2)\). Using \(\sin\theta/(1-2q\cos\theta+q^2)=\sum_{n\ge1}q^{n-1}\sin n\theta\), only \(n=1\) survives the integral, and \(F=q/t\). Hence \(\zeta=t^2F+1/F\), or

\[
\frac1F+\Sigma=z-t^2F=y .
\]

Equation (7) becomes \(\Sigma=a^2/y\), and \(F=1/(y-\Sigma)=y/(y^2-a^2)\). This is (1) again.

**The gap from a slope.** Suppose there is a gap around \(\omega=0\). There \(G\) is real, and since \(A\) is even, \(G\) is odd; so \(G(0)=0\) and \(y(0)=0\). Also

\[
\frac{dG}{d\omega}=-\int\frac{A(x)\,dx}{(\omega-x)^2}<0,
\qquad \frac{dy}{d\omega}=1-t^2\frac{dG}{d\omega}>0 .
\]

Equation (4) gives the inverse slope at \(y=0\) as \(d\omega/dy=1-t^2/a^2\). It must be positive, so a gap requires \(a>t\). Conversely, for \(a>t\) the root \(y\simeq z/(1-t^2/a^2)\) near \(z=0\) lies in the upper half-plane with \(z\). It is therefore the physical root, and it is real for real \(\omega\): there is a gap.

The gap ends where the slope vanishes. With \(s=y^2-a^2\),

\[
\frac{d\omega}{dy}=1+\frac{t^2}{s}-\frac{2t^2(s+a^2)}{s^2}=0
\;\Rightarrow\; s^2-t^2s-2a^2t^2=0 ,
\]

so \(s=\tfrac12[t^2\pm t\sqrt{t^2+8a^2}]\). The quadratic also gives \(t^2/s=(s-t^2)/(2a^2)\). Then \(\omega^2=y^2(1+t^2/s)^2\) becomes

\[
\omega^2=\frac{(a^2+s)(s+2a^2-t^2)^2}{4a^4}
=\frac{(8a^2+t^2)s+4a^4+6a^2t^2-t^4}{4a^2},
\]

where \(s^2=t^2s+2a^2t^2\) was used repeatedly. Inserting \(s\) reproduces (2), with the lower sign for the inner edge.

**Meaning of the self-energy.** For \(a<t\), \(\Sigma(0)=-ia^2/\sqrt{t^2-a^2}\). If the localized states are frozen at random, they act as static disorder, and electrons at the chemical potential are scattered at a finite rate even at zero temperature. This rate diverges at the threshold. For \(a>t\), \(\Sigma\simeq(a^2-t^2)/\omega\) near the centre, and this pole expels the states from the gap.

## Near the threshold

Let \(a=t(1+\eta)\) with small \(\eta=U/U_c-1>0\). At \(a=t\), (2) gives \(\omega_+^2=27t^2/4\), and (6) then yields \(\omega_-^2\simeq(2\eta)^3t^2\cdot4/27\), so

\[
E_g\simeq2t\sqrt{\frac{32}{27}}\;\eta^{3/2}.
\]

The gap opens continuously and slowly. For \(t=0.5\) eV and \(\eta=0.001\), (2) gives \(3.441\times10^{-5}\) eV and the power law \(3.443\times10^{-5}\) eV.

At \(U=U_c\) the cubic is \(y^3-\omega y^2+t^2\omega=0\). For small \(\omega>0\), \(y\simeq(t^2\omega)^{1/3}e^{i\pi/3}\) and

\[
A(\omega)\simeq\frac{\sqrt3}{2\pi}\,\frac{|\omega|^{1/3}}{t^{4/3}} .
\]

The density vanishes at a single energy. At 0.01 eV it has already recovered to 0.150 per eV.

## What each derivation assumes

The first derivation uses the absence of closed loops, which makes (3) hold for every \(Z\). It needs large \(Z\) only to replace a sum by its mean, and for that weakly correlated \(f_i\) suffice. It therefore covers thermal equilibrium as well as frozen disorder.

The second derivation needs independent sites, because its cancellations rest on factorized averages. It also discards terms one by one, without a bound on the whole series. In return it yields \(\Sigma\) directly. It uses the tree through the semicircular density, the decay of \(g_{ij}\) and the number of sites at each distance; for another large-\(Z\) lattice, the estimate of the discarded terms would have to be repeated. Both derivations share the rule for choosing the root, and both assume a homogeneous phase.

Random graphs with 1600 sites, \(Z=100\) and random hopping signs (which can be gauged away on a tree) contain loops and make no use of (1). For \(t=0.5\) eV and \(U=0\), 0.6, 1.0 and 1.8 eV, the fraction of levels below a given \(|\omega|\) differs from the integral of \(A\) by at most 0.004.

## Where the result fails

**Finite coordination.** With \(a=0\) and finite \(Z\), the branch recursion gives a band of half-width \(D_Z=D\sqrt{1-1/Z}\). Since the site energies have modulus \(a\), any state satisfies \(\|H\psi\|\ge(a-D_Z)\|\psi\|\), so a strict gap is certain for \(U>2D_Z\). Below that value, frozen random \(f_i\) contain arbitrarily large regions with all \(f_i\) equal. These rare regions carry the full bare band, centred at \(+a\) or \(-a\), and the two bands overlap. The threshold \(W/2\) thus belongs to \(Z\to\infty\). At large finite \(Z\), the gap found above it becomes, for \(U<2D_Z\), a depleted region with weak tails.

**Checkerboard order.** In equilibrium, let the probability of \(f=1\) be \(\tfrac12+\delta\) on one sublattice and \(\tfrac12-\delta\) on the other. At the Matsubara frequencies \(\omega_n=\pi k_BT(2n+1)\), write the sublattice Green functions as \(G\pm g\), and let \(b=i\omega_n-t^2G\). The first sublattice sees the second, so its \(b\) becomes \(b+t^2g\). To first order,

\[
g=\frac{2a\delta}{b^2-a^2}-t^2g\,\frac{b^2+a^2}{(b^2-a^2)^2}.
\]

For fixed surroundings, the electron partition function depends on \(f_i\) through the factors \(i\omega_n-\varepsilon_i-t^2(G-g)\). The odds of \(f=1\) are therefore \(\prod_n(b+t^2g-a)/(b+t^2g+a)\), which equal 1 at \(g=0\). Expanding the logarithm gives \(4\delta=\sum_n2at^2g/(b^2-a^2)\). Eliminating \(g\) leaves the condition for the ordering temperature:

\[
1=\sum_n\frac{a^2t^2}{(b^2-a^2)^2+t^2(b^2+a^2)} .\tag{8}
\]

For \(U\gg t\) and \(k_BT\ll U\), \(b\simeq i\omega_n\) and the sum becomes an integral equal to \(t^2/(2Uk_BT)\). So \(k_BT_{\rm order}\simeq t^2/(2U)\).

## A worked example

Take \(W=2\) eV (\(t=0.5\) eV), for which \(U_c=1\) eV. At \(U=0.6\) eV, (5) gives \(A(0)=\sqrt{0.5^2-0.3^2}/(\pi\,0.5^2)=0.509\) per eV: a metal, provided the localized states are disordered. At \(U=1.8\) eV, \(a=0.9\) eV and, in eV,

\[
\omega_-^2=\frac{8(0.9)^4+20(0.9)^2(0.5)^2-(0.5)^4-0.5\,[0.5^2+8(0.9)^2]^{3/2}}{8(0.9)^2}=(0.280)^2 .
\]

The gap is \(E_g=0.56\) eV (\(0.90\times10^{-19}\) J), and the outer edges lie at \(\pm1.67\) eV. With \(U\) held fixed, widening the band by 5% lowers the gap to 0.51 eV; closing it takes \(W=2U=3.6\) eV. In this model, at these parameters, a small change of bandwidth tunes the gap but does not switch the material to a metal.

*Order.* Equation (8) gives \(k_BT_{\rm order}=0.052\) eV, or about 610 K. At 300 K, equilibrated localized states would order, at \(U=0.6\) eV as well as at 1.8 eV, so the homogeneous results apply at that temperature only if these states are frozen at random. This is assumed below.

*Coordination.* For \(Z=6\), \(2D_Z=1.83\) eV exceeds \(U\), so there is no strict gap. The loss is largely formal: a uniform ball of equal \(f_i\) reaches the gap centre only at a radius of about 16 steps, some \(10^{11}\) sites. What a finite sample shows is a smeared edge. In one random graph of 1600 sites, 0.6% of the levels lie inside the infinite-\(Z\) gap; in graphs of this size such levels sit within about 0.05 eV of its edge. They also appear where a strict gap is certain: at \(U=2.2\) eV the smallest level of such a graph is 0.41 eV, below the edge 0.46 eV given by (2) but above the bound \(a-D_Z=0.19\) eV.

*Temperature.* At 300 K, \(k_BT=0.026\) eV. Integrating \(A\) times the Fermi function over the upper band gives \(5.8\times10^{-8}\) electrons per site. With one site per \((0.3\ \text{nm})^3\) this is about \(2\times10^{15}\) cm\(^{-3}\). This uses the sharp band edge of \(Z\to\infty\); at finite \(Z\), tail states inside the gap would add carriers.

*Tunnelling.* Across a 20 nm film, 1 V gives a field \(\mathcal F=0.5\) MV/cm, or \(e\mathcal F d=15\) meV per spacing \(d=0.3\) nm. For comparison, take a clean crystal with the same gap between two bands, for which \(\hbar v\kappa=\sqrt{(E_g/2)^2-(e\mathcal Fx)^2}\), where \(\kappa\) is the decay rate and \(\hbar v=Dd\) is the largest slope of a band \(-D\cos kd\). The exponent is

\[
2\int\kappa\,dx=\frac{\pi E_g^2}{4D\,e\mathcal Fd}=\frac{\pi(0.559)^2}{4(1)(0.015)}=16.4 ,
\]

a probability near \(8\times10^{-8}\) per attempt. This number belongs to the clean crystal and is not an estimate for the disordered model, where electrons decay faster inside the gap. At the gap centre and for \(Z\to\infty\), the mean square of the propagator, summed over all sites at a given distance, falls by the factor \(t^2/a^2=0.31\) per step. The two-band formula gives \(e^{-E_g/D}=0.57\) there. Over the many steps needed to cross the gap, this difference lowers the probability by several orders of magnitude.

**Beside a real oxide.** The parameters are illustrative and describe no particular material. The \(f_i\) stand for electrons of the opposite spin, treated as immobile. In a transition-metal oxide both spins move, and several orbitals and the lattice can take part. The first of these alone shifts the threshold strongly: in the single-band Hubbard model on this lattice, without magnetic order, the zero-temperature metal is known to survive to roughly \(U\approx1.5\,W\), against \(0.5\,W\) here. The threshold and gap above are therefore properties of the model, not predictions for a device. The numerical output below lists the values used.

## Table of computed values

```
bare bandwidth W = 2.00 eV, half-width D = 1.00 eV
scaled hopping t = 0.50 eV
threshold U_c = W/2 = 1.00 eV
largest level of bare graph, Z=100: 1.000 eV
U=0.6 eV: A(0) formula = 0.5093 per eV
U=0.6 eV: A(0) graph, Z=100 = 0.509 per eV
U=0.6 eV: outer band edge = 1.1365 eV
U=1.0 eV: outer band edge = 1.2990 eV
U=1.0 eV: A at 0.01 eV = 0.1496 per eV
example interaction U = 1.80 eV
U=1.8 eV: inner band edge = 0.2796 eV
U=1.8 eV: outer band edge = 1.6651 eV
U=1.8 eV: gap = 0.5593 eV = 0.8961e-19 J
gap with W larger by 5 percent = 0.5089 eV
W that closes the gap at U=1.8 eV: 3.60 eV
U=0.0 eV: max count deviation, Z=100 = 0.0040
U=0.6 eV: max count deviation, Z=100 = 0.0032
U=1.0 eV: max count deviation, Z=100 = 0.0033
U=1.8 eV: max count deviation, Z=100 = 0.0035
gap at U/U_c-1 = 0.001: exact 3.4406e-05 eV
gap at U/U_c-1 = 0.001: power law 3.4427e-05 eV
fraction of levels inside gap, Z=100: 0.00125
fraction of levels inside gap, Z=6: 0.00625
U for strict gap at Z=6: 1.826 eV
U=2.2 eV, Z=6: smallest |level| = 0.412 eV
U=2.2 eV, Z=6: lower bound = 0.187 eV
star cluster kT = 0.10 eV, U = 1.8 eV
Z times neighbour correlation, Z=20: -0.6340
Z times neighbour correlation, Z=80: -0.6357
Z times neighbour correlation, Z=320: -0.6361
ordering kT at U=1.8 eV = 0.05227 eV
ordering temperature at U=1.8 eV = 607 K
staggered excess at 0.95 of ordering T: 0.2019
staggered excess at 1.05 of ordering T: -4.4e-14
ordering kT over t^2/(2U) at U=20 eV: 0.9975
temperature of use = 300 K, kT = 0.02585 eV
thermal electrons per site = 5.813e-08
thermal electron density = 2.153e+15 per cm3
site spacing = 0.3 nm, film = 20 nm
bias = 1.0 V, field = 0.50 MV/cm
potential drop per site = 15.0 meV
tunnelling length gap/(eF) = 11.19 nm
Landau-Zener exponent = 16.38
Landau-Zener probability = 7.71e-08
```
